# Configurational Forces in Finite-Element Kohn-Sham Theory from Two Derivations: a numerical check

```python
# Result under test: one configurational derivative of the finite-element
# Kohn-Sham energy gives node, ion and strain derivatives together:
#   dE = int T:grad(U) + sum_a int phi grad(b_a).(U - U(R_a)),
#   T = [kinetic density + e_x + (rho+b) phi - |grad phi|^2/(8 pi)
#        - sum f eps psi^2] I - sum f grad psi x grad psi
#        + grad phi x grad phi/(4 pi).
# U: displacement field; rho: electron number density; b: minus the smeared
# ionic charge; phi: potential energy of an electron, -lap phi = 4 pi (rho+b);
# psi, eps, f: orbitals, eigenvalues, occupations (f = 2). Atomic units.
# Model: periodic cell, Gaussian ions, Dirac exchange, Gamma point.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.special import erf
from scipy import constants

PI = np.pi
LENGTH = 6.0
NEL = 3
NGAUSS = 5
CHARGES = np.array([2.5, 1.5])
WIDTH = 0.7
IONS = np.array([[2.0, 2.0, 2.0], [4.5, 2.5, 1.5]])
NOCC = 2
CELL = LENGTH * np.eye(3)
SHIFTS = np.array(list(itertools.product((-1, 0, 1), repeat=3)), float)
SELF_ENERGY = np.sum(CHARGES**2) / (2 * np.sqrt(PI) * WIDTH)


def line_basis(points, order):
    """Periodic Lagrange elements on [0,1): values and derivatives."""
    points = np.asarray(points, float)
    n = NEL * order
    element = np.minimum((points * NEL).astype(int), NEL - 1)
    local = points * NEL - element
    nodes = np.arange(order + 1) / order
    rows = np.arange(len(points))
    value = np.zeros((len(points), n))
    slope = np.zeros((len(points), n))
    for j in range(order + 1):
        others = np.delete(nodes, j)
        poly = np.poly1d(others, r=True) / np.prod(nodes[j] - others)
        column = (element * order + j) % n
        value[rows, column] += poly(local)
        slope[rows, column] += poly.deriv()(local) * NEL
    return value, slope


def kron3(a, b, c):
    return sp.csr_matrix(sp.kron(sp.kron(a, b), c))


def make_mesh(order):
    t, w = np.polynomial.legendre.leggauss(NGAUSS)
    q = np.concatenate([(e + (t + 1) / 2) / NEL for e in range(NEL)])
    w1 = np.tile(w / (2 * NEL), NEL)
    value, slope = (sp.csr_matrix(m) for m in line_basis(q, order))
    n = NEL * order
    hat = line_basis(np.arange(n) / n, 1)[0]
    return dict(
        n=n**3,
        B=kron3(value, value, value),
        D=[kron3(slope, value, value), kron3(value, slope, value),
           kron3(value, value, slope)],
        xi=np.stack(np.meshgrid(q, q, q, indexing="ij"), -1).reshape(-1, 3),
        w=np.einsum("i,j,k->ijk", w1, w1, w1).ravel(),
        hats=np.kron(np.kron(hat, hat), hat))


def mix(inputs, residuals, weight, beta=0.5):
    """Anderson mixing of the density."""
    x, f = inputs[-1], residuals[-1]
    if len(inputs) == 1:
        return x + beta * f
    df = np.array([f - g for g in residuals[:-1]]).T
    dx = np.array([x - y for y in inputs[:-1]]).T
    root = np.sqrt(weight)
    c = np.linalg.lstsq(root[:, None] * df, root * f, rcond=1e-12)[0]
    return x + beta * f - (dx + beta * df) @ c


def solve(mesh, cell, node_shift, ions, start=None, tol=1e-8):
    """Self-consistent solution on a mesh displaced by node_shift."""
    B, D = mesh["B"], mesh["D"]
    F = np.stack([d @ node_shift for d in D], -1) + cell
    x = mesh["xi"] @ cell.T + B @ node_shift
    Finv = np.linalg.inv(F)
    w = mesh["w"] * np.linalg.det(F)
    grad = [sum(sp.diags(Finv[:, m, k]) @ D[m] for m in range(3))
            for k in range(3)]
    W = sp.diags(w)
    S = (B.T @ (W @ B)).toarray()
    K = sum((g.T @ (W @ g)) for g in grad).toarray()
    factor = cho_factor(K[1:, 1:])
    centres = ions[:, None, :] + (SHIFTS @ cell.T)[None]
    r = x[None, None] - centres[:, :, None, :]
    gauss = np.exp(-np.sum(r**2, -1) / (2 * WIDTH**2))
    gauss /= (2 * PI * WIDTH**2)**1.5
    b = -np.einsum("a,anq->q", CHARGES, gauss)

    def potential(rho):
        # One nodal value is fixed at zero to set the constant in phi. The
        # choice of node has no effect in an exactly neutral cell; the small
        # quadrature charge makes the energy depend slightly on it.
        rhs = 4 * PI * (B.T @ (w * (rho + b)))
        return np.concatenate([[0.0], cho_solve(factor, rhs[1:])])

    rho = -b if start is None else start.copy()
    inputs, residuals = [], []
    converged = False
    for _ in range(80):
        v = B @ potential(rho) - np.cbrt(3 / PI * np.maximum(rho, 0))
        H = 0.5 * K + (B.T @ (sp.diags(w * v) @ B)).toarray()
        eps, C = eigh(H, S, subset_by_index=[0, NOCC])
        occupied = C[:, :NOCC]
        psi = B @ occupied
        new = 2 * np.sum(psi**2, 1)
        inputs.append(rho)
        residuals.append(new - rho)
        if np.sqrt(np.sum(w * (new - rho)**2)) < tol:
            converged = True
            break
        inputs, residuals = inputs[-7:], residuals[-7:]
        rho = mix(inputs, residuals, w)
    assert converged, "self-consistency not reached"
    rho = new
    phi_nodes = potential(rho)
    phi = B @ phi_nodes
    ex = -0.75 * np.cbrt(3 / PI) * rho**(4 / 3)
    kinetic = np.sum(occupied * (K @ occupied))
    exchange = np.sum(w * ex)
    electro = 0.5 * np.sum(w * (rho + b) * phi) - SELF_ENERGY
    return dict(energy=kinetic + exchange + electro, kinetic=kinetic,
                exchange=exchange, electro=electro, eps=eps, psi=psi,
                occupied=occupied, rho=rho, b=b, phi=phi, ex=ex, w=w,
                phi_nodes=phi_nodes, grad=grad, r=r, gauss=gauss,
                charge_error=np.sum(w * (rho + b)))


def derivatives(mesh, s):
    """Energy derivatives for nodes, ions and strain from the tensor T."""
    gpsi = np.stack([g @ s["occupied"] for g in s["grad"]], 1)
    gphi = np.stack([g @ s["phi_nodes"] for g in s["grad"]], 1)
    iso = (np.sum(gpsi**2, (1, 2)) + s["ex"] + (s["rho"] + s["b"]) * s["phi"]
           - np.sum(gphi**2, 1) / (8 * PI)
           - 2 * s["psi"]**2 @ s["eps"][:NOCC])
    T = (iso[:, None, None] * np.eye(3)
         - 2 * np.einsum("qio,qjo->qij", gpsi, gpsi)
         + np.einsum("qi,qj->qij", gphi, gphi) / (4 * PI))
    w, wphi = s["w"], s["w"] * s["phi"]
    gb = (CHARGES[:, None, None, None] * s["gauss"][..., None]
          * s["r"] / WIDTH**2)
    node = sum(s["grad"][j].T @ (w[:, None] * T[:, :, j]) for j in range(3))
    node = node + mesh["B"].T @ (wphi[:, None] * gb.sum((0, 1)))
    ion = -np.einsum("q,anqi->ai", wphi, gb)
    strain = np.einsum("q,qij->ij", w, T)
    strain = strain + np.einsum("anqi,anqj->ij", gb * wphi[:, None], s["r"])
    return node, ion, strain


def numerical_slope(energy, h=3e-3):
    """Fourth-order central difference at zero."""
    return (8 * (energy(h) - energy(-h))
            - (energy(2 * h) - energy(-2 * h))) / (12 * h)


# ---- self-field identity that leads to the point-nucleus form -------------
def self_field_integrals():
    z, sig, spread = 2.5, 0.7, 1.3
    A = np.array([[0.6, 0.2, -0.1], [0.3, -0.2, 0.4], [0.1, 0.5, 0.7]])
    c = np.array([0.3, -0.2, 0.5])
    t, wt = np.polynomial.legendre.leggauss(80)
    rad, wr = 6 * (t + 1), 6 * wt
    u, wu = np.polynomial.legendre.leggauss(12)
    az = 2 * PI * np.arange(16) / 16
    R, U, P = np.meshgrid(rad, u, az, indexing="ij")
    weight = (np.einsum("i,j,k->ijk", wr * rad**2, wu,
                        np.full(16, 2 * PI / 16))).ravel()
    R = R.ravel()
    s = np.sqrt(1 - U.ravel()**2)
    unit = np.stack([s * np.cos(P.ravel()), s * np.sin(P.ravel()),
                     U.ravel()], 1)
    x = R[:, None] * unit
    env = np.exp(-R**2 / (2 * spread**2))
    lin = c + x @ A.T
    disp = lin * env[:, None]
    grad = env[:, None, None] * (A - lin[:, :, None] * x[:, None, :]
                                 / spread**2)
    div = np.trace(grad, axis1=1, axis2=2)
    g = np.exp(-R**2 / (2 * sig**2)) / (2 * PI * sig**2)**1.5
    e = erf(R / (np.sqrt(2) * sig))
    V = -z * e / R
    dV = -z * (np.sqrt(2 / PI) / sig * np.exp(-R**2 / (2 * sig**2)) / R
               - e / R**2)
    gb = z * g[:, None] * x / sig**2
    left = np.sum(weight * V * (-z * g * div + np.sum(gb * (disp - c), 1)))
    along = np.einsum("qi,qij,qj->q", unit, grad, unit)
    right = np.sum(weight * dV**2 * (div / (8 * PI) - along / (4 * PI)))
    return left, right


def point_remainder(sig):
    """-int b (U-U0).grad(w) for w = 1/|x-c|, and its small-width law."""
    z, q, alpha = 2.5, np.array([1.0, 0.5, 0.0]), 0.5
    c = np.array([2.0, 1.0, 0.0])
    t, wt = np.polynomial.hermite.hermgauss(12)
    x = np.sqrt(2) * sig * np.array(list(itertools.product(t, repeat=3)))
    weight = np.einsum("i,j,k->ijk", wt, wt, wt).ravel() / PI**1.5
    d = x - c
    gx = -d[:, 0] / np.linalg.norm(d, axis=1)**3
    full = z * np.sum(weight * (np.sin(x @ q + alpha) - np.sin(alpha)) * gx)
    r = np.linalg.norm(c)
    hess = 3 * c[0] * c / r**5 - np.array([1.0, 0, 0]) / r**3
    law = z * sig**2 * (np.cos(alpha) * q @ hess
                        - 0.5 * q @ q * np.sin(alpha) * c[0] / r**3)
    return full, law


left, right = self_field_integrals()
assert abs(left - right) < 1e-7 and abs(left) > 1e-2
wide, wide_law = point_remainder(0.10)
narrow, narrow_law = point_remainder(0.05)
# The next term in the width is of relative order width^2.
assert abs(narrow / narrow_law - 1) < 0.03
assert abs(wide / narrow - 4) < 0.2

# ---- quadratic elements: formula against self-consistent differences ------
mesh2 = make_mesh(2)
still2 = np.zeros((mesh2["n"], 3))
base2 = solve(mesh2, CELL, still2, IONS)
node2, ion2, strain2 = derivatives(mesh2, base2)


def path(strain, nodes, ions):
    def energy(t):
        stretch = np.eye(3) + t * strain
        return solve(mesh2, stretch @ CELL, t * nodes,
                     IONS @ stretch.T + t * ions, base2["rho"])["energy"]
    return numerical_slope(energy)


rng = np.random.default_rng(7)
none3 = np.zeros((3, 3))
no_ion = np.zeros((2, 3))
random_nodes = rng.uniform(-0.5, 0.5, still2.shape)
ion_x = np.array([[1.0, 0, 0], [0, 0, 0]])
VERTEX = 13
carry = np.outer(mesh2["hats"][:, VERTEX], [1.0, 0, 0])
for a, expected in enumerate((1.0, 0.0)):
    rows = [line_basis([p / LENGTH], 1)[0] for p in IONS[a]]
    at_ion = np.kron(np.kron(rows[0], rows[1]), rows[2])[0, VERTEX]
    assert abs(at_ion - expected) < 1e-12
eta = np.array([[0.7, 0.3, -0.2], [0.3, -0.4, 0.5], [-0.2, 0.5, 0.6]])

tests = [
    ("random nodes, ions fixed", np.sum(node2 * random_nodes),
     path(none3, random_nodes, no_ion), "Ha"),
    ("ion 1 along x, mesh fixed", ion2[0, 0],
     path(none3, still2, ion_x), "Ha/bohr"),
    ("ion 1 along x, mesh carried", ion2[0, 0] + np.sum(node2 * carry),
     path(none3, carry, ion_x), "Ha/bohr"),
    ("general strain", np.sum(strain2 * eta),
     path(eta, still2, no_ion), "Ha")]
for name, formula, difference, unit in tests:
    assert abs(formula - difference) < 2e-6, (name, formula, difference)

# ---- cubic elements: mesh forces must fall --------------------------------
mesh3 = make_mesh(3)
base3 = solve(mesh3, CELL, np.zeros((mesh3["n"], 3)), IONS,
              base2["rho"], tol=1e-7)
node3, ion3, strain3 = derivatives(mesh3, base3)

HA = constants.physical_constants["Hartree energy"][0]
BOHR = constants.physical_constants["Bohr radius"][0]
GPA = HA / BOHR**3 / 1e9
print(f"cell edge {LENGTH:.1f} bohr, ion width {WIDTH:.1f} bohr, "
      f"{NEL}x{NEL}x{NEL} elements")
for a in range(2):
    print(f"ion {a+1}: charge {CHARGES[a]:.1f} e, position {IONS[a]} bohr")
print(f"ion distance {np.linalg.norm(IONS[1]-IONS[0]):.4f} bohr")
print(f"subtracted self-energy {SELF_ENERGY:.6f} Ha")
print("dE/dt: formula | difference of self-consistent energies")
for name, formula, difference, unit in tests:
    print(f"  {name}: {formula:.7f} | {difference:.7f} {unit}")
print(f"strain used: {eta.tolist()}")
print(f"self-field identity: {left:.8f} | {right:.8f} Ha")
print(f"point remainder, width 0.10 bohr: {wide:.6e}, law {wide_law:.6e}")
print(f"point remainder, width 0.05 bohr: {narrow:.6e}, law {narrow_law:.6e}")
rms = []
for order, mesh, s, node, ion, strain in (
        (2, mesh2, base2, node2, ion2, strain2),
        (3, mesh3, base3, node3, ion3, strain3)):
    vertex_force = -mesh["hats"].T @ node
    rms.append(np.sqrt(np.mean(vertex_force**2)))
    gap = s["eps"][NOCC] - s["eps"][NOCC - 1]
    assert gap > 0.01
    stress = strain / LENGTH**3
    pressure = -np.trace(stress) / 3
    print(f"element order {order}: {mesh['n']} basis functions")
    print(f"  energy {s['energy']:.6f} Ha, gap {gap:.4f} Ha")
    print(f"  kinetic {s['kinetic']:.6f}, exchange {s['exchange']:.6f}, "
          f"electrostatic {s['electro']:.6f} Ha")
    print(f"  quadrature charge error {s['charge_error']:.2e} e")
    print(f"  force on ion 1, mesh fixed   {np.round(-ion[0], 5)} Ha/bohr")
    print(f"  mesh force on its vertex hat "
          f"{np.round(vertex_force[VERTEX], 5)} Ha/bohr")
    print(f"  force on ion 1, mesh carried "
          f"{np.round(-ion[0] + vertex_force[VERTEX], 5)} Ha/bohr")
    print(f"  force on ion 2, mesh fixed   {np.round(-ion[1], 5)} Ha/bohr")
    print(f"  sum of ion forces, mesh fixed "
          f"{np.round(-ion.sum(0), 5)} Ha/bohr")
    print(f"  rms mesh force, 27 vertex hats {rms[-1]:.6f} Ha/bohr")
    print(f"  stress xx,yy,zz {np.round(np.diag(stress), 7)} Ha/bohr^3")
    print(f"  stress yz,xz,xy "
          f"{np.round([stress[1,2], stress[0,2], stress[0,1]], 7)} Ha/bohr^3")
    print(f"  pressure {pressure:.7f} Ha/bohr^3 = {pressure*GPA:.2f} GPa")
assert rms[1] < rms[0]
print(f"rms mesh force ratio, order 2 to order 3: {rms[0]/rms[1]:.2f}")
print("checks complete")
```

It prints:

```
cell edge 6.0 bohr, ion width 0.7 bohr, 3x3x3 elements
ion 1: charge 2.5 e, position [2. 2. 2.] bohr
ion 2: charge 1.5 e, position [4.5 2.5 1.5] bohr
ion distance 2.5981 bohr
subtracted self-energy 3.425437 Ha
dE/dt: formula | difference of self-consistent energies
  random nodes, ions fixed: -0.0045645 | -0.0045645 Ha
  ion 1 along x, mesh fixed: 0.1364348 | 0.1364348 Ha/bohr
  ion 1 along x, mesh carried: 0.1329576 | 0.1329576 Ha/bohr
  general strain: -1.0039845 | -1.0039845 Ha
strain used: [[0.7, 0.3, -0.2], [0.3, -0.4, 0.5], [-0.2, 0.5, 0.6]]
self-field identity: 0.58436916 | 0.58436916 Ha
point remainder, width 0.10 bohr: 2.548185e-03, law 2.584633e-03
point remainder, width 0.05 bohr: 6.438815e-04, law 6.461584e-04
element order 2: 216 basis functions
  energy -2.384972 Ha, gap 0.0537 Ha
  kinetic 1.579426, exchange -0.959708, electrostatic -3.004689 Ha
  quadrature charge error 3.49e-05 e
  force on ion 1, mesh fixed   [-0.13643 -0.08713  0.08713] Ha/bohr
  mesh force on its vertex hat [ 0.00348  0.00185 -0.00185] Ha/bohr
  force on ion 1, mesh carried [-0.13296 -0.08527  0.08528] Ha/bohr
  force on ion 2, mesh fixed   [ 0.14688  0.07076 -0.07076] Ha/bohr
  sum of ion forces, mesh fixed [ 0.01045 -0.01637  0.01637] Ha/bohr
  rms mesh force, 27 vertex hats 0.002244 Ha/bohr
  stress xx,yy,zz [-0.0066079  0.0006147  0.0006147] Ha/bohr^3
  stress yz,xz,xy [ 9.010e-05  2.356e-04 -2.356e-04] Ha/bohr^3
  pressure 0.0017929 Ha/bohr^3 = 52.75 GPa
element order 3: 729 basis functions
  energy -2.416845 Ha, gap 0.0696 Ha
  kinetic 1.611886, exchange -0.988487, electrostatic -3.040244 Ha
  quadrature charge error 3.49e-05 e
  force on ion 1, mesh fixed   [-0.12992 -0.07263  0.07263] Ha/bohr
  mesh force on its vertex hat [-0.00028  0.00019 -0.00019] Ha/bohr
  force on ion 1, mesh carried [-0.1302  -0.07244  0.07244] Ha/bohr
  force on ion 2, mesh fixed   [ 0.12851  0.07348 -0.07348] Ha/bohr
  sum of ion forces, mesh fixed [-0.00141  0.00086 -0.00085] Ha/bohr
  rms mesh force, 27 vertex hats 0.000131 Ha/bohr
  stress xx,yy,zz [-0.0062426  0.0006196  0.0006196] Ha/bohr^3
  stress yz,xz,xy [ 0.0001062  0.0002372 -0.0002372] Ha/bohr^3
  pressure 0.0016678 Ha/bohr^3 = 49.07 GPa
rms mesh force ratio, order 2 to order 3: 17.20
checks complete
```
